THE ZERO-TORQUE THEOREM

Under the premises stated below, the exchange-correlation magnetic field of time-dependent spin-density functional theory exerts no net torque on the electron spins. Its torque density can differ from zero from point to point, but the integral over all space vanishes at every instant.

CONVENTIONS AND STATEMENT

▸ At "the magnetization". There are N electrons of mass mₑ, with positions r_p and Pauli vectors σ_p. Define the operators

n̂(r) = Σ_p δ(r − r_p),   m̂(r) = Σ_p σ_p δ(r − r_p),   M̂ = ∫ m̂ d³r = Σ_p σ_p.

The same letters without hats denote expectation values. The spin density is (ħ/2)m, the total spin is (ħ/2)M, and with g = 2 the density of magnetic moment is −μ_B m. A field B is given in energy units, as μ_B times the magnetic induction, so the coupling energy is lowest for m antiparallel to B.

▸ At "the Hamiltonian". The state Ψ(t) obeys iħ ∂Ψ/∂t = ĤΨ, with

Ĥ = T̂ + Ŵ + ∫ [v(r,t) n̂(r) + B(r,t)·m̂(r)] d³r.   (1)

Here T̂ is the kinetic energy and Ŵ is the Coulomb repulsion summed over pairs. The field B couples to the spins. The Hamiltonian contains no vector potential, no spin-orbit term and no magnetic dipole interaction between the electrons.

▸ At "the Kohn–Sham system". The noninteracting state Φ(t) evolves under

Ĥ_s = T̂ + ∫ [v_s(r,t) n̂(r) + B_s(r,t)·m̂(r)] d³r.   (2)

We take as a premise that real fields v_s and B_s and an initial state Φ(0) exist for which Φ has the same n and the same three components of m as Ψ throughout an interval 0 ≤ t ≤ t₁. The differences v_Hxc = v_s − v and B_xc = B_s − B define the Hartree-exchange-correlation potential and the exchange-correlation (xc) field. The Hartree potential is a scalar and adds nothing to B_xc. The theorem to be proved is

∫ m(r,t) × B_xc(r,t) d³r = 0   for each t in the interval.   (3)

Both states are normalized and smooth enough for the derivatives taken below. The spatial integrals are taken to converge and to be continuous in time.

▸ At "torque". The Pauli algebra [σ_a, σ_b] = 2i Σ_c ε_abc σ_c gives, for any ordinary vector C,

i[C·σ, σ] = 2 C × σ.   (4)

A spin in a field B therefore obeys d⟨(ħ/2)σ⟩/dt = B × ⟨σ⟩. The xc torque density is accordingly τ = B_xc × m, the negative of the integrand in (3).

FIRST DERIVATION: COMPARING TWO CONTINUITY EQUATIONS

▸ At "the interaction drops out". Start from ∂m/∂t = (i/ħ)⟨[Ĥ, m̂(r)]⟩ and take the terms of (1) in turn. The Coulomb interaction multiplies the wave function by a function of the positions and acts as the unit matrix on the spins. Each term of m̂(r) is a function of one position times a spin matrix. Two such operators commute, so [Ŵ, m̂(r)] = 0 at each point r separately. The same argument removes the term containing v.

▸ At "the kinetic term is a divergence". For a one-electron spinor ψ, the kinetic part of ∂ψ/∂t is (iħ/2mₑ)∇²ψ. Its contribution to the rate of change of ψ†σ_aψ is

(iħ/2mₑ)[ψ†σ_a∇²ψ − (∇²ψ†)σ_aψ] = −∇·[(ħ/mₑ) Im(ψ†σ_a∇ψ)].

The equality holds because the two cross terms (∇ψ†)·σ_a∇ψ cancel when the divergence is expanded. For N electrons, antisymmetry lets us write m_a as N times the contribution of electron 1, integrated over the other positions. The Laplacians of the other electrons give divergences in the integrated variables, and these integrate to zero for a state that decays at infinity. What remains is −∇·J_a, with

J_a(r,t) = (Nħ/mₑ) Im ∫ Ψ† σ_1a ∇₁Ψ d³r₂ … d³r_N,   taken at r₁ = r.   (5)

The product Ψ†…Ψ includes the sum over all spin indices. There is one current vector J_a for each spin direction a, and ∇·J stands for the vector whose components are the three divergences ∇·J_a.

▸ At "the field makes the spins precess". The field term of (1) equals Σ_p B(r_p,t)·σ_p. Spin matrices of different electrons commute, so (4) applies to each electron separately. The delta function in m̂(r) then replaces B(r_p,t) by B(r,t). Collecting the terms gives

∂m/∂t + ∇·J = (2/ħ) B × m.   (6)

The interaction does not appear in (6) explicitly. It acts through Ψ, and hence through J.

▸ At "likewise for the Kohn–Sham system". The steps above hold also for Ŵ = 0 and for any real fields. Applied to (2), they give

∂m/∂t + ∇·J_s = (2/ħ)(B + B_xc) × m,   (7)

where J_s is (5) evaluated with Φ. The same m stands in (6) and (7). Since the two magnetizations agree over a whole interval, their time derivatives agree too. Subtracting (7) from (6) removes both ∂m/∂t and the external torque:

m × B_xc = (ħ/2) ∇·J_xc,   J_xc = J − J_s.   (8)

The Kohn–Sham premise equates the densities and imposes no equality of J and J_s. Equation (8) says that the local xc torque makes up for the difference between the divergences of the two spin currents.

▸ At "integrate over all space". For a fixed region Ω, Gauss's theorem turns (8) into

∫_Ω (m × B_xc)_a d³r = (ħ/2) ∮ (J_xc)_a · dS.   (9)

Let Ω be a ball whose radius grows without bound. Its surface grows as the radius squared, so the flux tends to zero if the currents fall off faster than 1/r². This proves (3). If Ω is a cell of a system with periodic currents, the fluxes through opposite faces cancel and the theorem holds per cell. If Ω encloses one atom of a cluster, the flux remains in (9), and the theorem does not require the torque on that atom to vanish.

SECOND DERIVATION: ROTATING THE SPINS IN THE ACTION

▸ At "the action". This route uses neither a spin current nor any of (5) to (9). For any history of states χ(t), define the actions without the coupling to the fields,

A[χ] = ∫ ⟨χ| iħ∂/∂t − T̂ − Ŵ |χ⟩ dt,
A_s[χ] = ∫ ⟨χ| iħ∂/∂t − T̂ |χ⟩ dt.   (10)

All time integrals run from 0 to t₁. The Hartree-exchange-correlation action is the difference A_Hxc = A_s[Φ] − A[Ψ]. We shall calculate its change under one particular variation in two ways and equate the results.

▸ At "the field is the derivative of the action". Vary Ψ by δΨ. In the term where ∂/∂t acts on δΨ, integrate by parts in time, and move the self-adjoint operator T̂ + Ŵ onto Ψ. With D = iħ∂/∂t − T̂ − Ŵ, this gives

δA = ∫ [⟨δΨ|DΨ⟩ + ⟨DΨ|δΨ⟩] dt + iħ⟨Ψ|δΨ⟩(t₁) − iħ⟨Ψ|δΨ⟩(0).

By the Schrödinger equation, DΨ is the field term of (1) acting on Ψ. The integrand is thus the first-order change of the expectation value of that term at fixed v and B. For a variation that vanishes at both ends of the interval,

δA = ∫dt ∫ (v δn + B·δm) d³r.   (11)

The same calculation for A_s[Φ] gives (11) with v_s and B_s. If the two variations produce the same δn and δm, subtraction yields

δA_Hxc = ∫dt ∫ (v_Hxc δn + B_xc·δm) d³r.   (12)

Equation (12) has two conditions: equal changes of the densities, and no change of either state at the two ends. The end condition concerns the states themselves, so it has to be checked on the states for the variation chosen.

▸ At "rotate all spins together". Choose a fixed unit vector u and a smooth angle θ(t) with θ(0) = θ(t₁) = 0. Apply to both Ψ and Φ the unitary operator

R(t) = exp[−iθ(t) u·M̂/2].

It turns every spin through the same angle and leaves the positions unchanged. At both ends R is the identity, so the end condition is met. To first order in θ, equation (4) gives R†σ_pR = σ_p + θ u × σ_p. In both systems, therefore,

δn = 0,   δm = θ(t) u × m(r,t).   (13)

The changes are equal because the unrotated magnetizations are equal. Both conditions of (12) are satisfied.

▸ At "the rotated history is admissible". The state RΨ solves the Schrödinger equation with the Hamiltonian RĤR† + iħ(∂R/∂t)R†. Since T̂ and Ŵ contain no spin matrices, they commute with M̂ and hence with R. The new Hamiltonian has the form (1) again, with B rotated and with the uniform field (ħ/2)(dθ/dt)u added. The same holds for RΦ and B_s. The rotated states thus form another pair of an interacting system and its Kohn–Sham system. The added uniform field cancels in B_s − B, so B_xc turns rigidly with m, however fast the rotation is.

▸ At "the action is invariant". Neither action in (10) is invariant by itself. The operators T̂ and Ŵ are unchanged by R, but the time derivative acts on the angle:

R† (iħ∂/∂t) R = iħ∂/∂t + (ħ/2)(dθ/dt) u·M̂.

This holds to all orders in θ, because the axis is fixed. It follows that

A[RΨ] − A[Ψ] = (ħ/2) ∫ (dθ/dt) u·M dt = A_s[RΦ] − A_s[Φ].   (14)

The extra term depends on the state through M(t), which the two systems share. It cancels in the difference, and δA_Hxc = 0.

▸ At "hence at every time". Insert (13) into (12), and use the cyclic property of the triple product, B_xc·(u × m) = u·(m × B_xc). The result is

0 = ∫ θ(t) G(t) dt,   G(t) = u·∫ m × B_xc d³r.   (15)

Suppose G were nonzero at some interior time. By continuity it would keep one sign on a short interval around that time. An angle θ that is positive inside this interval and zero outside would then violate (15). Hence G vanishes at all interior times, and by continuity at the ends. Taking u along each of the three axes proves (3).

WHAT EACH ROUTE ASSUMES

▸ At "both routes". Both need a Kohn–Sham system that reproduces the whole vector m over a time interval. Both need the same external B in the two systems, so that B_s − B is the xc field. Neither uses a ground state, a weak perturbation, a slow time dependence or a one-to-one map from densities to fields. The theorem holds for any pair of systems that satisfies the premise.

▸ At "the first route". It uses the local commutator [Ŵ, m̂(r)] = 0, a kinetic energy whose contribution is a divergence, and the vanishing of the spin flux at infinity or its cancellation across a cell. From these premises it obtains more than (3): equations (8) and (9) give the torque at each point and on each region.

▸ At "the second route". It uses the global commutators [T̂, M̂] = 0 and [Ŵ, M̂] = 0, the self-adjointness of T̂ and Ŵ, and continuity in time. The spatial boundary conditions enter through self-adjointness. The form of T̂ and Ŵ is otherwise free, so the proof carries over to lattice models and to spin-dependent interactions that conserve total spin. Since the angle is the same at all points, this route determines the integral of the torque and leaves its distribution open.

▸ At "because the Coulomb interaction commutes with total spin". The one-electron part of the Hamiltonian, apart from the field term, must commute with it too. Add the same spin-orbit operator Ĥ_so to (1) and (2). Each equation for dM/dt then gains (i/ħ)⟨[Ĥ_so, M̂]⟩, evaluated in its own state. Subtracting the two gives

∫ m × B_xc d³r = (i/2) (⟨Φ|[Ĥ_so, M̂]|Φ⟩ − ⟨Ψ|[Ĥ_so, M̂]|Ψ⟩).   (16)

Equality of n and m does not equate these two expectation values. We return to Ĥ_so = 0 for the rest.

WHAT FOLLOWS FOR APPROXIMATE FIELDS

▸ At "a constraint on functionals". Integrating (6) gives dM/dt = (2/ħ) ∫ B × m d³r. Thus M is conserved in zero field, and in a static uniform field it precesses at the angular frequency 2|B|/ħ, whatever the strength of the interaction. A Kohn–Sham propagation with an approximate B_xc obeys (7) with its own m. Its dM/dt contains the additional term (2/ħ) ∫ B_xc × m d³r, so it obeys the same law for M if and only if it satisfies (3).

▸ At "adiabatic functionals". Let B_xc be the derivative δE_xc/δm of an energy functional, evaluated at the instantaneous densities. If E_xc is unchanged by a uniform rotation of m, the variation (13) gives 0 = θ u·∫ m × B_xc d³r. Such a functional satisfies (3) for any density on which it is evaluated.

▸ At "the local spin-density approximation". In its noncollinear adiabatic form, E_xc = ∫ e_xc(n, |m|) d³r, where e_xc is the xc energy per volume of the uniform spin-polarized gas. Since ∂|m|/∂m = m/|m|, the field at points with m ≠ 0 is

B_xc = (∂e_xc/∂|m|) m/|m|.   (17)

It lies along the line of m, parallel or antiparallel according to the sign of the derivative. Hence m × B_xc = 0 at every point: the theorem is satisfied pointwise, and there is no local xc torque. The field (17) still acts on the orbitals and so changes m through J_s in (7). It cannot, however, equal the field in (8) at a point where ∇·J_xc ≠ 0.

▸ At "exact exchange". This is the name of the term of first order in the interaction. Replace Ŵ by λŴ, and adjust the external fields and the initial state so that n and m stay those of one fixed Kohn–Sham system. Assume that this is possible and that the expansion B_xc = λB_X + O(λ²) can be integrated term by term. The operator λŴ commutes with M̂, so (3) holds for each λ. Dividing by λ and letting λ → 0 gives ∫ m × B_X d³r = 0. The exchange field obeys the theorem by itself, and so does the correlation field B_xc − B_X at λ = 1.

A TRIMER WITH LOCAL EXCHANGE TORQUES

▸ At "the model". Take a model trimer of dopant sites in a semiconductor, with one orbital on each site j = 1, 2, 3 and three electrons in all. Spatial integrals become sums over sites. The operator T̂ has the spin-independent matrix element −t_h between any two sites, and the interaction is

Ŵ = U Σ_j n̂_j↑ n̂_j↓ − (K/2) Σ_(j<k) (n̂_j n̂_k + m̂_j·m̂_k).   (18)

Here U is the on-site repulsion and K is the exchange integral between sites. Because n̂_j↑n̂_j↓ = n̂_j(n̂_j − 1)/2, the terms built from occupation numbers commute with every m̂_j. For the spin term with j ≠ k, the Pauli algebra gives

[m̂_j·m̂_k, m̂_j] = 2i m̂_j × m̂_k = −[m̂_j·m̂_k, m̂_k].

For K ≠ 0 the interaction thus commutes with M̂ but not with the individual m̂_j. The local premise of the first route fails, while the second route applies. A ground state is covered, since with its phase factor it solves the time-dependent equation.

▸ At "the exchange energy". Let γ be the projector on the three occupied Kohn–Sham orbitals, and let γ_jk be its 2 × 2 spin blocks, so that γ_jj = (n_j + m_j·σ)/2. Wick's theorem gives the expectation value of (18) in the determinant, which is the Hartree plus exchange energy:

E_HX = (U/4) Σ_j (n_j² − |m_j|²) − (K/2) Σ_(j<k) (n_j n_k + m_j·m_k) + K Σ_(j<k) |tr γ_jk|².   (19)

The Fock operator f is defined by δE_HX = Tr(f δγ), where Tr runs over sites and spin and tr over spin alone. With unit spin matrices understood, its blocks are

f_jj = U(n_j − γ_jj) − K Σ_(k≠j) γ_kk,   f_jk = K tr γ_jk for j ≠ k.   (20)

▸ At "the local exchange field". At fixed densities the interacting Hamiltonian is Ĥ_s + λ(Ŵ − V) + O(λ²), with V = Σ_j (v_HX,j n̂_j + B_X,j·m̂_j). Let α label the occupied orbitals and β the empty ones, with energies ε_α and ε_β separated by a gap. First-order perturbation theory gives the excitation α → β the amplitude λ⟨β|f − V|α⟩/(ε_α − ε_β). Double excitations do not change a one-electron expectation value at this order. The densities therefore stay fixed when

Re Σ_(α,β) ⟨α|O|β⟩⟨β|f − V|α⟩/(ε_α − ε_β) = 0   (21)

for O equal to each n̂_j and each component of each m̂_j. These are the optimized-effective-potential equations for V. For K = 0 they are solved by V = f, which gives B_X,j = −(U/2)m_j and no torque on any site.

▸ At "the torques cancel". All parameters are assumed values of the model: t_h = 1 meV, U = 4 meV and K = 0.4 meV. We prescribe v_s = 0 and the Kohn–Sham fields

B_s,1 = b e_z,   B_s,2 = b e_x,   B_s,3 = b(e_x − e_z),

with unit vectors e_x and e_z and an assumed b = 2 meV. At the exchange level, the external fields that produce this state are B_s − B_X and −v_HX. The gap between occupied and empty orbitals is 2.51 meV.

The Kohn–Sham matrix is real, so m has no y component, and the y equations in (21) are solved by a B_X in the xz plane. Setting v_HX,3 = 0 fixes the free constant in the potential and leaves eight linear equations with a unique solution. Each torque τ_j = B_X,j × m_j points along y. With vectors written as (x component, z component), the solution is:

Site 1:  m = (0.1429, -0.8470),  B_X = (-0.0261, 2.0303) meV,  τ_y = 0.2680 meV

Site 2:  m = (-0.9188, 0.0429),  B_X = (1.8865, -0.0313) meV,  τ_y = -0.0522 meV

Site 3:  m = (-0.5937, 0.6936),  B_X = (1.4849, -1.3714) meV,  τ_y = -0.2158 meV

Each site of the model feels a nonzero exchange torque, which a field of the form (17) cannot supply. The torques on sites 1 and 2 add to 0.2158 meV and cancel the torque on site 3, as the theorem requires.